# Mass polarization and the H⁻/D⁻ photodetachment threshold isotope shift: a numerical check

```python
# Mass polarization in the electron affinity A of H- and D- (nonrelativistic, point nucleus).
# m electron mass, M nuclear mass, kappa = m/(M+m), Eh Hartree energy, a0 Bohr radius.
# Internal Hamiltonian: (1-kappa) Eh [h0 + kappa w], w = -grad1.grad2 (reduced-mass lengths).
# Result: A = (1-kappa) Eh [a - kappa e1 - kappa^2 e2], a = -1/2 - e0, e1 = <w>, and
#   A_D - A_H = Eh [(kH-kD)(a+e1) - (kH^2-kD^2)(e1-e2)] + O(kappa^3).
# s = r1+r2, t = r1-r2, u = r12; Hylleraas space s^a t^(2b) u^c exp(-k s), degree <= Omega.
import numpy as np, sympy as sp
from fractions import Fraction
from math import factorial
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.optimize import minimize_scalar
from scipy.special import roots_laguerre, roots_legendre
from scipy import constants as sc
const = lambda name: sc.physical_constants[name][0]

# ---- lab-frame kinetic energy versus reduced mass + mass polarization (hbar = 1)
x1, x2, xn, va, vb = [sp.Matrix(sp.symbols(c + '0:3')) for c in 'pqnab']
me, mn = sp.Integer(1), sp.Integer(3)
mu = me*mn/(me + mn)
kv = sp.Matrix([sp.Rational(1, 3), -1, sp.Rational(1, 2)])
fin = sp.exp(-va.dot(va) - 2*vb.dot(vb)/3 + va.dot(vb)/2)*(1 + va[0]*vb[1])
rel = dict(list(zip(va, x1 - xn)) + list(zip(vb, x2 - xn)))
phase = sp.exp(sp.I*kv.dot((me*x1 + me*x2 + mn*xn)/(mn + 2*me)))
flab = fin.subs(rel)*phase
lab = -sum(flab.diff(v, 2)/(2*w) for r, w in ((x1, me), (x2, me), (xn, mn)) for v in r)
base = -sum(fin.diff(v, 2) for v in list(va) + list(vb))/(2*mu) + kv.dot(kv)/(2*(mn + 2*me))*fin
cross = -sum(fin.diff(va[i], vb[i]) for i in range(3))/mn
pt = dict(zip(list(x1) + list(x2) + list(xn), [.3, -.5, .2, -.4, .7, .1, .15, .05, -.25]))
ev = lambda e: complex((e.subs(rel)*phase).subs(pt).evalf())
assert abs(complex(lab.subs(pt).evalf()) - ev(base + cross)) < 1e-12 and abs(ev(cross)) > 1e-3

# ---- integrands of overlap, kinetic, potential and w in s,t,u (f = value and derivatives)
def forms(f, g, s, t, u):
    vol = u*(s*s - t*t)
    mix = s*(u*u - t*t)*(f[1]*g[3] + f[3]*g[1]) + t*(s*s - u*u)*(f[2]*g[3] + f[3]*g[2])
    return (vol*f[0]*g[0], vol*(f[1]*g[1] + f[2]*g[2] + f[3]*g[3]) + mix,
            (s*s - t*t - 4*s*u)*f[0]*g[0],
            u*(s*s + t*t - 2*u*u)*(f[1]*g[1] - f[2]*g[2]) - vol*f[3]*g[3] - mix)
def stu(p):
    r1, r2 = np.linalg.norm(p[:3]), np.linalg.norm(p[3:])
    return r1 + r2, r1 - r2, np.linalg.norm(p[:3] - p[3:])
def mono(e, s, t, u):
    v = s**e[0]*t**e[1]*u**e[2]*np.exp(-s)
    return v, v*(e[0]/s - 1), v*e[1]/t, v*e[2]/u
rng = np.random.default_rng(1)
for _ in range(5):
    p = rng.normal(size=6)
    gf, gg = [np.array([(mono(e, *stu(p + d))[0] - mono(e, *stu(p - d))[0])/2e-5
                        for d in 1e-5*np.eye(6)]) for e in ((1, 2, 1), (0, 2, 3))]
    s0, t0, u0 = stu(p)
    got = forms(mono((1, 2, 1), s0, t0, u0), mono((0, 2, 3), s0, t0, u0), s0, t0, u0)
    vol = u0*(s0**2 - t0**2)
    scale = vol*np.linalg.norm(gf)*np.linalg.norm(gg)
    assert abs(got[1] - vol*gf @ gg/2) < 1e-6*scale
    assert abs(got[3] - vol*(gf[:3] @ gg[3:] + gf[3:] @ gg[:3])/2) < 1e-6*scale

# ---- exact rational matrices for monomials, k = 1
_, ps, pt_, pu = sp.ring("s,t,u", sp.ZZ)
def exact(poly):
    return sum((Fraction(int(co)*factorial(a + b + c + 2), (b + 1)*(b + c + 2)*2**(a + b + c + 3))
                for (a, b, c), co in poly.terms()), Fraction(0))
def monomial_matrices(basis):
    fs = []
    for a, b, c in basis:
        f = ps**a*pt_**b*pu**c
        fs.append((f, f.diff(ps) - f, f.diff(pt_), f.diff(pu)))
    n = len(fs)
    out = [[[None]*n for _ in fs] for _ in range(4)]
    for i in range(n):
        for j in range(i, n):
            for q, poly in enumerate(forms(fs[i], fs[j], ps, pt_, pu)):
                out[q][i][j] = out[q][j][i] = exact(poly)
    return out
radial = monomial_matrices([(0, 0, 0), (1, 0, 0), (0, 2, 0), (2, 2, 0), (0, 4, 0)])
assert all(v == 0 for row in radial[3] for v in row)      # no r12 dependence: no specific shift
def orth(S, mats):
    L = cholesky(S, lower=True)
    tr = lambda A: solve_triangular(L, solve_triangular(L, A, lower=True).T, lower=True)
    return L, [(B + B.T)/2 for B in map(tr, mats)]
def lowest(H):
    e, v = eigh(H, subset_by_index=[0, 0])
    return e[0], v[:, 0]
def optimise(T, V):
    en = lambda k: lowest(k*k*T + k*V)[0]
    ks = np.arange(0.4, 1.45, 0.1)
    k0 = ks[np.argmin([en(k) for k in ks])]
    k = minimize_scalar(en, bounds=(k0 - .1, k0 + .1), method='bounded', options={'xatol': 1e-6}).x
    return (k,) + lowest(k*k*T + k*V)

# ---- perimetric Laguerre basis, exact Gauss-Laguerre quadrature, k = 1
OM = 16
def laguerre(x):
    L = np.ones((len(x), OM + 1)); L[:, 1] = 1 - x
    for n in range(1, OM):
        L[:, n + 1] = ((2*n + 1 - x)*L[:, n] - n*L[:, n - 1])/(n + 1)
    return L
idx = np.array(sorted(((l, m, n) for l in range(OM + 1) for m in range(l, OM + 1)
                       for n in range(OM + 1) if l + m + n <= OM), key=sum))
il, im, iz = idx.T
xg, wg = roots_laguerre(OM + 3)
Lg = laguerre(xg)
A0 = np.sqrt(wg)[:, None]*Lg
A1 = np.sqrt(wg)[:, None]*(Lg - np.cumsum(Lg, axis=1) - Lg/2)   # L_n' = -sum_{j<n} L_j
def tens(U, W, Y):
    xy = U[:, il][:, None, :]*W[:, im][None] + U[:, im][:, None, :]*W[:, il][None]
    return (xy[:, :, None, :]*Y[:, iz][None, None]).reshape(-1, len(idx))
F, FX, FY, FZ = tens(A0, A0, A0), tens(A1, A0, A0), tens(A0, A1, A0), tens(A0, A0, A1)
F1, F2, Fu = -FX + FY + 2*FZ, FX - FY + 2*FZ, FX + FY - 2*FZ
X, Y, Z = [g.reshape(-1, 1) for g in np.meshgrid(xg, xg, xg/2, indexing='ij')]
r1, r2, u = (Y + Z)/2, (X + Z)/2, (X + Y)/2
wt = r1*r2*u
c1, c2 = (r1**2 - r2**2 + u**2)/(2*r1*u), (r2**2 - r1**2 + u**2)/(2*r2*u)
c12 = (r1**2 + r2**2 - u**2)/(2*r1*r2)
Lc, (T, V, W) = orth(F.T @ (wt*F), [
    F1.T @ (wt*(F1 + c1*Fu)) + Fu.T @ (wt*(Fu + c1*F1)),
    F.T @ (wt*(1/u - 1/r1 - 1/r2)*F),
    F1.T @ (wt*(c12*F2 - c1*Fu)) - Fu.T @ (wt*(c2*F2 + Fu))])
size = lambda om: int((idx.sum(1) <= om).sum())
def perimetric_poly(k, v):
    c = solve_triangular(Lc.T, np.pad(v, (0, len(idx) - len(v))), lower=False)
    C = np.zeros((OM + 1,)*3)
    np.add.at(C, (il, im, iz), c); np.add.at(C, (im, il, iz), c)
    def poly(a, b, d):
        tmp = (laguerre(k*(b + d - a)) @ C.reshape(OM + 1, -1)).reshape(-1, OM + 1, OM + 1)
        return np.einsum('pmn,pm,pn->p', tmp, laguerre(k*(a + d - b)), laguerre(2*k*(a + b - d)))
    return poly

# ---- position-space averages on a separate grid: r< = x r>, u = r> + r< tau
def averages(poly, k):
    (ro, wo), (xx, wx), (ta, wa) = roots_laguerre(22), roots_legendre(40), roots_legendre(20)
    ro, xx, ta = [g.ravel() for g in np.meshgrid(ro, (xx + 1)/2, ta, indexing='ij')]
    big = ro/(2*k*(1 + xx)); small = xx*big; d = big + small*ta
    w = np.einsum('i,j,k->ijk', wo, wx, wa).ravel()*small**2*big**2*d/(1 + xx)*poly(big, small, d)**2
    w /= w.sum()
    dot = small*(small*(1 - ta**2) - 2*big*ta)/2
    return w @ (1/d), w @ (dot*(big**-3 + small**-3)), w @ dot

Eh_GHz = const('Hartree energy')/sc.h/1e9
per_cm = 1e9/sc.c/100
print(f"Eh/h = {Eh_GHz:.3f} GHz; (hbar/a0)^2 = {(sc.hbar/const('Bohr radius'))**2:.6e} kg^2 m^2/s^2")
three = monomial_matrices([(0, 0, 0), (0, 0, 1), (0, 2, 0)])
print("three-term basis 1,u,t^2 at k=1, elements 11 12 13 22 23 33 (dimensionless):")
for name, A in zip("NTVW", three):
    print(" ", name, *[str(A[i][j]) for i in range(3) for j in range(i, 3)])
m3 = [np.array(A, dtype=float) for A in three]
L3, (T3, V3, W3) = orth(m3[0], m3[1:])
k3, e3, v3 = optimise(T3, V3)
b = solve_triangular(L3.T, v3, lower=False); b /= b[0]
p3 = k3**2*v3 @ W3 @ v3
av3 = averages(lambda x, y, d: 1 + b[1]*k3*d + b[2]*(k3*(x - y))**2, k3)
print(f"three-term: k = {k3:.5f} 1/a0, b1 = {b[1]:.5f}, b2 = {b[2]:.5f}, e0 = {e3:.6f} Eh")
print(f"three-term: e1 = {p3:.6f}, commutator value = {(av3[0]+av3[1])/2:.6f} (hbar/a0)^2")
print("Omega terms k[1/a0] e0[Eh] e1[(hbar/a0)^2] commutator value[(hbar/a0)^2]")
res = {}
for om in (0, 2, 4, 8, 12, 14, 16):
    n = size(om)
    k, e, v = optimise(T[:n, :n], V[:n, :n])
    av = averages(perimetric_poly(k, v), k)
    res[om] = (k, e, k*k*v @ W[:n, :n] @ v, (av[0] + av[1])/2)
    print(f"  {om:2d} {n:3d} {k:.4f} {e:.10f} {res[om][2]:.8f} {res[om][3]:.8f}")
es = [r[1] for r in res.values()]
assert all(x > y for x, y in zip(es, es[1:]))
assert abs(res[0][0] - 11/16) < 1e-5 and abs(res[0][1] + (11/16)**2) < 1e-9 and abs(res[0][2]) < 1e-11
assert res[14][1] - res[16][1] < 1e-7 and abs(res[14][2] - res[16][2]) < 2e-6
k, e0, e1, comm = res[16]
assert abs(e1 - comm) < 2e-5 and abs(e1 - comm) < abs(res[4][2] - res[4][3])
assert abs(e1 - 0.0329) < 5e-5 and av[2] < 0 < e1
# same space (degree 4) through exact monomial integrals
b4 = [(a, t, c) for a in range(5) for t in (0, 2, 4) for c in range(5) if a + t + c <= 4]
m4 = [np.array(A, dtype=float) for A in monomial_matrices(b4)]
dn = 1/np.sqrt(np.diag(m4[0])); m4 = [A*np.outer(dn, dn) for A in m4]
_, (T4, V4, W4) = orth(m4[0], m4[1:])
k4 = res[4][0]; e4, v4 = lowest(k4**2*T4 + k4*V4)
assert len(b4) == size(4) and abs(e4 - res[4][1]) < 1e-9 and abs(k4**2*v4 @ W4 @ v4 - res[4][2]) < 1e-7
# unscaled Hamiltonian with M = 3 m versus (1-kappa) times the scaled one
assert abs(optimise(T4/0.75 + W4/3, V4)[1] - 0.75*optimise(T4 + 0.25*W4, V4)[1]) < 1e-9
# second order: sum over states versus finite differences of the eigenvalue
H0, w = k*k*T + k*V, k*k*W
ee, vv = eigh(H0)
wn = vv.T @ w @ vv[:, 0]
e2 = -np.sum(wn[1:]**2/(ee[1:] - ee[0]))
eps = lambda kap: lowest(H0 + kap*w)[0]
h = 2e-3; ep, em = eps(h), eps(-h)
assert abs((ep - em)/(2*h) - e1) < 2e-6 and abs((ep + em - 2*e0)/(2*h*h) - e2) < 2e-6
a = -0.5 - e0
print(f"<1/r12> = {av[0]:.7f} 1/a0; <r1.r2(r1^-3+r2^-3)> = {av[1]:.7f} 1/a0; <r1.r2> = {av[2]:.5f} a0^2")
print(f"a = {a:.9f} Eh; e2 = {e2:.6f} Eh; A(inf)/h = {a*Eh_GHz:.2f} GHz")
print(f"<p1.p2> = {e1*(sc.hbar/const('Bohr radius'))**2:.5e} kg^2 m^2/s^2")

# ---- Fermi contact field by Biot-Savart from J = grad(rho) x m, rho = exp(-2r)/pi, mu0 = 1
(rr, wr), (ct, wc) = roots_laguerre(4), roots_legendre(6)
mz = np.array([0., 0., 1.])
ang = sum(q*np.cross(np.cross(n_, mz), -n_)[2] for q, n_ in
          ((q, np.array([np.sqrt(1 - c*c), 0, c])) for c, q in zip(ct, wc)))*2*np.pi
assert abs(ang*np.sum(wr/2*(-2/np.pi))/(4*np.pi) - (2/3)/np.pi) < 1e-12
def spin(j):
    ms = np.arange(j, -j - .5, -1)
    up = np.diag(np.sqrt(j*(j + 1) - ms[1:]*(ms[1:] + 1)), 1)
    return (up + up.T)/2, (up - up.T)/2j, np.diag(ms)
out = {}
for iso, nuc, I in (('H', 'proton', .5), ('D', 'deuteron', 1.)):
    ratio = const(nuc + '-electron mass ratio'); kap = 1/(1 + ratio)
    parts = np.array([-kap*a, -kap*(1 - kap)*e1, -kap**2*(1 - kap)*e2])
    direct = (1 - kap)*(-0.5 - eps(kap))
    assert abs(direct - (a + parts.sum())) < 1e-10 < abs(parts[2])/10
    lev = np.linalg.eigvalsh(sum(np.kron(i_, s_) for i_, s_ in zip(spin(I), spin(.5))))
    assert abs(lev[0] + (I + 1)/2) < 1e-12 and abs(lev.sum()) < 1e-12
    ahf = (2*sc.mu_0/3*abs(const('electron g factor'))*const('Bohr magneton')*const(nuc + ' mag. mom.')/I
           *(1 - kap)**3/(np.pi*const('Bohr radius')**3)/sc.h/1e9)
    A = direct*Eh_GHz; g = parts*Eh_GHz
    out[iso] = (kap, A, g, -ahf*(I + 1)/2)
    print(f"{iso}: M/m = {ratio:.5f}, kappa = {kap:.7e}")
    print(f"{iso}: normal {g[0]:.3f}, specific 1st {g[1]:.3f}, specific 2nd {g[2]:.4f} GHz")
    print(f"{iso}: A/h = {A:.2f} GHz = {A*per_cm:.3f} cm^-1; threshold {sc.c/A:.4f} nm")
    print(f"{iso}: A_hf/h = {ahf:.4f} GHz, lowest level {out[iso][3]:.4f} GHz from centroid")
    print(f"{iso}: photon recoil {sc.h*(A*1e9)**2/(2*(ratio + 2)*sc.m_e*sc.c**2)/1e9:.2e} GHz")
(kH, AH, gH, hH), (kD, AD, gD, hD) = out['H'], out['D']
first, second = (kH - kD)*(a + e1)*Eh_GHz, -(kH**2 - kD**2)*(e1 - e2)*Eh_GHz
shift = AD - AH
assert abs(shift - first - second) < 1e-3 < abs(second)/10     # remainder is O(kappa^3 Eh)
print(f"kH-kD = {kH-kD:.7e}; kH^2-kD^2 = {kH**2-kD**2:.5e}")
print(f"shift parts: normal {gD[0]-gH[0]:.3f}, specific 1st {gD[1]-gH[1]:.3f}, 2nd {gD[2]-gH[2]:.4f} GHz")
print(f"shift series: order kappa {first:.3f}, order kappa^2 {second:.4f} GHz")
print(f"(A_D-A_H)/h = {shift:.3f} GHz = {shift*per_cm:.4f} cm^-1; lambda_D-lambda_H = {sc.c/AD-sc.c/AH:.4f} nm")
print(f"specific share of the shift = {(shift-(gD[0]-gH[0]))/shift:.4f}")
print(f"change if e1 is rounded to 0.0329: {(kH-kD)*(0.0329-e1)*Eh_GHz:.4f} GHz")
print(f"three-term first-order shift = {(kH-kD)*(-0.5-e3+p3)*Eh_GHz:.3f} GHz")
print(f"lowest hyperfine thresholds: shift = {shift+hD-hH:.3f} GHz = {(shift+hD-hH)*per_cm:.4f} cm^-1")
print(f"scales: alpha^2 Eh/h = {sc.alpha**2*Eh_GHz:.1f} GHz, times (kH-kD) = {sc.alpha**2*Eh_GHz*(kH-kD):.3f} GHz")
rd = const('deuteron rms charge radius')
print(f"scale: r_d = {rd:.4e} m, 1s size shift of D = {2/3*(rd/const('Bohr radius'))**2*Eh_GHz:.4f} GHz")
print("tests ok")
```

Running it gives:

```
Eh/h = 6579683.920 GHz; (hbar/a0)^2 = 3.971459e-48 kg^2 m^2/s^2
three-term basis 1,u,t^2 at k=1, elements 11 12 13 22 23 33 (dimensionless):
  N 1/2 35/32 3/4 3 77/32 9/2
  T 1/2 25/32 3/4 2 73/32 15/2
  V -11/16 -11/8 -39/32 -109/32 -29/8 -249/32
  W 0 5/32 0 1/4 -3/32 0
three-term: k = 0.76885 1/a0, b1 = 0.41362, b2 = 0.21098, e0 = -0.525310 Eh
three-term: e1 = 0.032233, commutator value = 0.040620 (hbar/a0)^2
Omega terms k[1/a0] e0[Eh] e1[(hbar/a0)^2] commutator value[(hbar/a0)^2]
   0   1 0.6875 -0.4726562500 -0.00000000 0.21484375
   2   7 0.6817 -0.5265939875 0.03564292 0.02768321
   4  22 0.6464 -0.5276697351 0.03312762 0.03129716
   8  95 0.7017 -0.5277500643 0.03288301 0.03298248
  12 252 0.7915 -0.5277509860 0.03287988 0.03289136
  14 372 0.8349 -0.5277510091 0.03287980 0.03288372
  16 525 0.8772 -0.5277510144 0.03287979 0.03288121
<1/r12> = 0.3110215 1/a0; <r1.r2(r1^-3+r2^-3)> = -0.2452591 1/a0; <r1.r2> = -0.68731 a0^2
a = 0.027751014 Eh; e2 = -0.059799 Eh; A(inf)/h = 182592.90 GHz
<p1.p2> = 1.30581e-49 kg^2 m^2/s^2
H: M/m = 1836.15267, kappa = 5.4432058e-04
H: normal -99.389, specific 1st -117.693, specific 2nd 0.1165 GHz
H: A/h = 182375.94 GHz = 6083.406 cm^-1; threshold 1643.8159 nm
H: A_hf/h = 1.4205 GHz, lowest level -1.0654 GHz from centroid
H: photon recoil 7.32e-05 GHz
D: M/m = 3670.48297, kappa = 2.7236951e-04
D: normal -49.733, specific 1st -58.908, specific 2nd 0.0292 GHz
D: A/h = 182484.29 GHz = 6087.021 cm^-1; threshold 1642.8398 nm
D: A_hf/h = 0.2182 GHz, lowest level -0.2182 GHz from centroid
D: photon recoil 3.67e-05 GHz
kH-kD = 2.7195107e-04; kH^2-kD^2 = 2.22100e-07
shift parts: normal 49.656, specific 1st 58.785, 2nd -0.0873 GHz
shift series: order kappa 108.490, order kappa^2 -0.1354 GHz
(A_D-A_H)/h = 108.355 GHz = 3.6143 cm^-1; lambda_D-lambda_H = -0.9761 nm
specific share of the shift = 0.5417
change if e1 is rounded to 0.0329: 0.0362 GHz
three-term first-order shift = 102.964 GHz
lowest hyperfine thresholds: shift = 109.202 GHz = 3.6426 cm^-1
scales: alpha^2 Eh/h = 350.4 GHz, times (kH-kD) = 0.095 GHz
scale: r_d = 2.1278e-15 m, 1s size shift of D = 0.0071 GHz
tests ok
```
